# The −3/2 size law for equally mobile, merging islands

During epitaxial growth, atoms land on a surface, diffuse and merge into islands. In the simplest picture of nucleation only single atoms move. On some surfaces small islands move too, and two islands that meet can become one. Deposition then creates new small islands while merging removes them, and the two processes can balance. The question is what distribution of sizes this balance produces when every island, whatever its size, is equally mobile.

## The rate equations

Let $n_s$ be the number of islands of $s$ atoms per surface site, with single atoms counted as islands of size 1, and let $N=\sum_s n_s$. Atoms arrive at a rate $F$ per site. Islands are treated as points in a well-mixed population. Merging is irreversible, nothing desorbs, and each arriving atom starts as a new monomer. These assumptions require low coverage.

The rate constant $K$ is the same for all pairs. Islands of different sizes $i\neq j$ merge at the rate $Kn_in_j$ per site, and islands of equal size at the rate $Kn_i^2/2$, since each pair is counted once. In the gain of size $s$, the sum over ordered pairs $i+j=s$ counts each unequal pair twice, so a factor $1/2$ gives both cases correctly. In the loss, a merger of two islands of size $s$ removes two of them, which cancels the $1/2$. Hence

$$\frac{dn_s}{dt}=F\delta_{s1}+\frac K2\sum_{i+j=s}n_in_j-KNn_s. \tag{1}$$

Summing over $s$ turns the gain into $KN^2/2$ and the loss into $KN^2$:

$$\frac{dN}{dt}=F-\frac K2N^2. \tag{2}$$

The number of islands therefore has a stationary value and a natural time,

$$N_\infty=\sqrt{\frac{2F}{K}},\qquad \tau=\sqrt{\frac{2}{FK}}. \tag{3}$$

The coverage $\theta=\sum_s sn_s$ behaves differently. Its gain term is $\frac K2\sum_{i,j}(i+j)n_in_j=KN\theta$, which cancels the loss, so $d\theta/dt=F$ and $\theta=Ft$. The distribution as a whole can never be stationary, because the deposited matter keeps accumulating. What can become stationary is the density of islands of each fixed size.

From (3), $N_\infty/\tau=F$ and $KN_\infty\tau=2$. With $x_s=n_s/N_\infty$, $X=\sum_s x_s$ and $T=t/\tau$, multiplying (1) by $\tau/N_\infty$ gives

$$\frac{dx_s}{dT}=\delta_{s1}+\sum_{i+j=s}x_ix_j-2Xx_s. \tag{4}$$

No parameter remains. The mean island size, monomers included, is $\theta/N=T/X$, which tends to $T$.

## Solution for all sizes at once

The convolution in (4) becomes a product for the generating function $g(z,T)=\sum_s x_sz^s$. Multiplying (4) by $z^s$ and summing,

$$\frac{dg}{dT}=z+g^2-2Xg,\qquad \frac{dX}{dT}=1-X^2, \tag{5}$$

where the second equation is the first at $z=1$. Let $h=X-g$ and $w=1-z$. Subtracting the two equations gives

$$\frac{dh}{dT}=1-z-(X^2-2Xg+g^2)=w-h^2. \tag{6}$$

For an initially bare surface $h=0$ at $T=0$, and the solution is

$$h=\sqrt w\,\tanh(T\sqrt w), \tag{7}$$

as substitution confirms: its derivative is $w(1-\tanh^2)=w-h^2$. At $z=0$, where $g=0$ and $w=1$, this gives $X=\tanh T$.

Near $z=1$, (7) gives $h\simeq wT$. Since $h=\sum_sx_s(1-z^s)$, the coefficient of $w$ is $\sum_s sx_s=T$. This is $\theta=Ft$ again, so no matter is lost to infinite size at any finite time.

At early times, $\tanh u\simeq u-u^3/3$ gives $h\simeq wT-w^2T^3/3$. Reading off the powers of $z$, with $x_s$ equal to minus the coefficient of $z^s$ in $h$,

$$x_1\simeq T-\tfrac23T^3,\qquad x_2\simeq\tfrac13T^3. \tag{8}$$

Monomers first accumulate in proportion to time, and dimers follow as its cube. There is no power law in size yet.

## The stationary sizes

For $|z|<1$ the principal root $\sqrt{1-z}$ has a positive real part, so both hyperbolic tangents in $g=\tanh T-h$ tend to 1:

$$g\to 1-\sqrt{1-z}. \tag{9}$$

The convergence is uniform on any circle $|z|=r<1$, so each coefficient $x_s$ converges as well.

To find the coefficients, start from the binomial series

$$\frac1{\sqrt{1-z}}=\sum_{k\ge0}b_kz^k,\qquad b_k=\frac{\frac12\cdot\frac32\cdots(k-\frac12)}{k!}=\frac{(2k)!}{4^k(k!)^2}. \tag{10}$$

Differentiating (9) gives $g'=\tfrac12(1-z)^{-1/2}$, so $sx_s=b_{s-1}/2$. Successive coefficients obey $b_s/b_{s-1}=(2s-1)/(2s)$. Therefore

$$x_s=\frac{b_s}{2s-1}=\frac{1}{2s-1}\,\frac{(2s)!}{4^s(s!)^2}. \tag{11}$$

The first values are $1/2$, $1/8$ and $1/16$. Half of all islands are monomers.

For large $s$, use $\ln k!\simeq k\ln k-k+\frac12\ln(2\pi k)+\frac1{12k}$. In $\ln b_s=\ln(2s)!-2\ln s!-2s\ln2$ the terms of order $s\ln s$ and $s$ cancel, leaving

$$\ln b_s\simeq\tfrac12\ln(4\pi s)-\ln(2\pi s)+\frac1{24s}-\frac1{6s}=-\tfrac12\ln(\pi s)-\frac1{8s}. \tag{12}$$

With $1/(2s-1)\simeq\frac1{2s}\left(1+\frac1{2s}\right)$, and $-\frac18+\frac12=\frac38$,

$$n_s\simeq\frac{N_\infty}{2\sqrt\pi}\,s^{-3/2}\left(1+\frac{3}{8s}\right). \tag{13}$$

This is the $-3/2$ law. Changing $F$ or $K$ rescales the amplitude but leaves the exponent alone.

## A constant flow of matter through the sizes

The exponent has a direct physical reading. Consider the matter that passes from islands of at most $m$ atoms to larger ones. An island of size $i\le m$ carries its $i$ atoms past $m$ when it meets a partner larger than $m-i$. Each island meets partners of size $j$ at the rate $Kn_j$. Dividing the flow by $F$ and using $KN_\infty^2/F=2$,

$$J_m=2\sum_{i=1}^{m}ix_i\sum_{j>m-i}x_j. \tag{14}$$

If both partners are at most $m$, each contributes its own atoms, so nothing is counted twice.

In the stationary state the two factors have the generating functions

$$\sum_i ix_iz^i=zg'=\frac{z}{2\sqrt{1-z}},\qquad \sum_{k\ge0}z^k\sum_{j>k}x_j=\frac{1-g}{1-z}=\frac1{\sqrt{1-z}}. \tag{15}$$

Twice their product is $z/(1-z)=z+z^2+\cdots$, so $J_m=1$ for every $m\ge1$. All the deposited matter flows past every fixed size.

The exponent can be read from this balance. If $x_s\sim s^{-p}$ with $1<p<2$, the first factor in (14) scales as $m^{2-p}$ and the second as $m^{1-p}$. Their product $m^{3-2p}$ is independent of $m$ when $p=3/2$.

## How far the law extends at a finite time

The flow needs time to reach large sizes. The product $\cosh y=\prod_{k\ge1}(1+y^2/\beta_k^2)$, with $\beta_k=(k-\frac12)\pi$, has the logarithmic derivative $\tanh y=\sum_k2y/(y^2+\beta_k^2)$. Setting $y=T\sqrt w$ in (7),

$$h=\frac2T\sum_{k\ge1}\frac{w}{w+a_k},\qquad a_k=\frac{\beta_k^2}{T^2}. \tag{16}$$

Each term is $1-a_k/(1+a_k-z)$, whose coefficient of $z^s$ for $s\ge1$ is $-a_k(1+a_k)^{-s-1}$. Since $x_s$ is minus the coefficient in $h$,

$$x_s(T)=\frac2T\sum_{k\ge1}a_k(1+a_k)^{-s-1}. \tag{17}$$

At the largest sizes the term $k=1$ dominates. For $T\gg1$ it decays as $e^{-s/s_c}$ with

$$s_c\simeq\frac1{a_1}=\frac{4T^2}{\pi^2}. \tag{18}$$

The cutoff grows as the square of time, while the mean size grows linearly.

To see where the power law begins to fail, take $T\gg1$ and $s$ of order $T^2$, so that $(1+a_k)^{-s-1}\simeq e^{-sa_k}$ for the terms that matter. The sum over $k\ge1$ is half the sum over all integers. Poisson's formula turns it into integrals, with signs $(-1)^m$ from the half-integer shift:

$$x_s\simeq\frac1\pi\sum_{m=-\infty}^{\infty}(-1)^m\int_{-\infty}^{\infty}u^2e^{-su^2}\cos(2mTu)\,du. \tag{19}$$

The integral without $u^2$ is $\sqrt{\pi/s}\,e^{-m^2T^2/s}$, and $-d/ds$ supplies the factor $u^2$. With $y=T^2/s$,

$$x_s\simeq\frac{s^{-3/2}}{2\sqrt\pi}\left[1+2\sum_{m\ge1}(-1)^m(1-2m^2y)e^{-m^2y}\right]. \tag{20}$$

For $y\gg1$ the leading relative deviation is $2(2y-1)e^{-y}$. It is positive: the distribution rises above the power law before it is cut off. The deviation reaches 1 % at $y=8.01$, so the stationary law holds to that accuracy up to about $s=T^2/8$.

## A worked example

Take rough values in the regime of silver on Ag(100) at 250 K: a hop barrier of 0.40 eV, an attempt rate of $10^{13}\ \mathrm{s^{-1}}$ in each of four directions, a site spacing of 0.29 nm and a flux of 0.1 ML/s. Four hop directions give a mean square displacement of $4Dt$ in units of the squared spacing, where $D$ is the hop rate per direction:

$$D=10^{13}\,e^{-0.40\,\mathrm{eV}/k_BT_s}=8.64\times10^4\ \text{sites}^2/\mathrm s, \tag{21}$$

with $T_s$ the surface temperature. Two islands approach each other with the diffusion coefficient $2D$. With a dimensionless capture number $\sigma=2$, chosen as a round value, $K=2\sigma D=3.455\times10^5$ sites/s. Equation (3) gives

$$N_\infty=\sqrt{\frac{0.2}{3.455\times10^5}}=7.61\times10^{-4}\ \text{per site}, \tag{22}$$

or about $9\times10^{11}\ \mathrm{cm^{-2}}$, and $\tau=N_\infty/F=7.61$ ms. Deposition of 0.04 ML takes 0.40 s, so $T=52.6$. This is also the mean number of atoms per island.

Equation (4) was integrated from a bare surface to this time by a fourth-order Runge–Kutta method, with sizes up to 12,000 atoms. The results are set beside (11):

| $s$ | $x_s$, integrated | $x_s$, stationary |
|---:|---:|---:|
| 1 | 0.5000 | 0.5000 |
| 10 | $9.27\times10^{-3}$ | $9.27\times10^{-3}$ |
| 100 | $2.83\times10^{-4}$ | $2.83\times10^{-4}$ |
| 1000 | $1.40\times10^{-5}$ | $0.89\times10^{-5}$ |
| 3000 | $2.33\times10^{-6}$ | $1.72\times10^{-6}$ |

Between 50 and 200 atoms the integrated slope on logarithmic axes is $-1.504$. The deviation from (11) first exceeds 1 % at 344 atoms, against $52.57^2/8.01=345$ from (20). At 1000 atoms the density is 57 % above the stationary value. There $y=2.76$, and the leading deviation $2(2y-1)e^{-y}$ is also 0.57, so this excess is the hump described above. The far tail decays over 1121 atoms, against 1120 from (18).

## What the assumptions leave out

**Mobility that depends on size.** This is the assumption least likely to hold for a real metal. Suppose an island moves because atoms hop along its edge. A compact island has about $s^{1/2}$ edge atoms, and each hop shifts the centre of mass by a distance proportional to $1/s$. Independent hops then give a diffusion coefficient proportional to $s^{1/2}s^{-2}=s^{-3/2}$.

The rate equations were integrated again with the pair rate $K(i^{-\mu}+j^{-\mu})/2$, holding flux, monomer mobility, capture number and final coverage fixed. For $\mu=1/2$, the slope between 5 and 20 atoms changes from $-1.54$ to $-1.30$. This is not yet a settled exponent: at half the coverage the same slope is about $-1.25$, and at full coverage it is $-1.24$ between 10 and 40 atoms. For $\mu=3/2$, the final island density is 2.1 times larger. It also rises by 8 % between half and full coverage, whereas with equal mobility it is constant to the digits computed. The $-3/2$ law thus does not hold for island diffusion in general. Nor is it tied to equal mobility alone. With the pair rate $K(i^{-1/3}+j^{-1/3})(i^{1/3}+j^{1/3})/4$, falling mobility is offset by a growing capture size, so the rate is unchanged when both sizes are scaled by the same factor. The slope between 50 and 200 atoms is then again $-1.50$.

**Atoms that land on islands.** An island of $s$ atoms then grows at the additional rate $Fs$, and the monomer source falls to $F(1-\theta)$. In scaled form the growth adds $N_\infty[(s-1)x_{s-1}-sx_s]$ to (4), and (6) becomes

$$\frac{dh}{dT}=(1-\theta)w-h^2+N_\infty zwg'. \tag{23}$$

Since $\theta$ changes slowly, $h$ stays close to $\sqrt{(1-\theta)w}$. With $d\theta/dT=F\tau=N_\infty$, the left side is then about $-\frac12N_\infty\sqrt w$, which is as large as the last term and must be kept. In the small last term use $g'\simeq1/(2\sqrt w)$. To first order in $N_\infty$ and $\theta$,

$$h\simeq\sqrt{(1-\theta)w}+\tfrac14N_\infty(1+z). \tag{24}$$

In the last term, the constant part changes only the total $X$, which is $h$ at $z=0$, and the part proportional to $z$ affects only monomers. For the other sizes in the stationary window, the amplitude falls by the factor $\sqrt{1-\theta}$, about 2 % at 0.04 ML, and the exponent is unchanged at this order.

**Break-up of dimers.** With a rough bond energy of 0.25 eV and six outward hops, a dimer breaks up at $6\times10^{13}e^{-0.65\,\mathrm{eV}/k_BT_s}=4.7\ \mathrm{s^{-1}}$. It merges with other islands at $KN_\infty=263\ \mathrm{s^{-1}}$. Break-up is thus about 2 % as frequent at 250 K, but it has the larger activation energy and gains importance on heating.

**Spatial correlations.** Mean-field kinetics ignores the fact that neighbours which have already merged leave empty surroundings. One simulation followed random walkers on a periodic lattice of $1024\times1024$ sites, with the same $F$ and $D$. In each time step of $1/(5D)$ every walker either rested or hopped to one of its four neighbouring sites, all five with equal chance. Walkers merged on reaching the same site, and averages were taken from $14\tau$ to $22\tau$. The density was $1.05\times10^{-3}$ per site, 38 % above (22); other random numbers move it by about 2 %. Through (3) this corresponds to $\sigma=1.05$ instead of 2. These values depend on the time step: all walkers move at once, so two neighbours can exchange places without merging. A step four times shorter lowers the density by about a tenth, to roughly a quarter above (22). The difference therefore reflects the chosen capture number, the merging rule and the time step as well as correlations.

The monomer fraction was 0.48, close to the mean-field $1/2$. The exponent estimated from the numbers of islands with 3–5 and 12–23 atoms was $-1.75$. The same estimate applied to (11) gives $-1.67$, not $-1.5$, because at such small sizes the whole-number steps in $s$ and the correction in (13) both steepen the estimate. A repeat with other random numbers gives $-1.71$, so the scatter between runs is about half of the remaining difference of 0.08. Runs of this size cannot show whether that difference is noise or correlation. Nor do they test the law at hundreds of atoms.

**The real surface.** The barrier, attempt rate and spacing above are rough values for silver, and 0.1 ML/s is a fairly fast flux. Equal mobility is imposed by the model and is not a property of silver. If mobility falls as $s^{-3/2}$ from the monomer value, the density in this example roughly doubles and there is no stationary value by 0.04 ML. Edge hops have their own barrier, however, so real islands can be much slower than this. In the limit where only monomers move, the same rate equations give a density about five times that of equal mobility. Real islands also have a width, which makes larger ones easier to meet; the point-island calculations here do not size that effect. A measured slope near $-3/2$ would be consistent with equal mobility but would not establish it. The comparison would need sizes well above one atom and well below $T^2/8$, at low coverage and with negligible break-up. At $T^2/8$ itself the density is only 1 % off, but the local slope is already about $-1.43$.
